# Linear electronic stopping of a slow ion in Lindhard's electron gas: a program that tests the result

```python
"""Low-velocity electronic stopping of a point charge in a uniform electron gas.

Result under test (Hartree atomic units, zero temperature, linear response):
    S = Q v for v << kF,   Q = (4 Z^2 / 3 pi) C,
    C = integral_0^1 z^3 dz / (z^2 + chi2 f1(z,0))^2,
with leading logarithmic correction J(u)/u = C + A u^2 ln u + O(u^2),
    A = -(2/3) chi2 / (1 + chi2/2)^3.
Symbols: Z ion charge, v ion speed, kF Fermi wave number (= Fermi velocity),
z = k/(2 kF), u = omega/(k kF), U = v/kF, chi2 = 1/(pi kF),
dielectric function eps = 1 + chi2 (f1 + i f2)/z^2,
J(u) = z-integral of the loss at fixed phase velocity u.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import xlogy

GL_X, GL_W = np.polynomial.legendre.leggauss(24)


def fermi_wave_number(rs):
    return (9 * np.pi / 4) ** (1 / 3) / rs


def f_real(z, u):
    """Real part of the reduced Lindhard response."""
    def branch(x):
        return ((1 - x) * xlogy(1 + x, np.abs(1 + x))
                - (1 + x) * xlogy(1 - x, np.abs(1 - x)))
    return 0.5 + (branch(z - u) + branch(z + u)) / (8 * z)


def f_imag(z, u):
    """Imaginary part for u >= 0, piecewise from the pair phase space."""
    if z < 1 and u <= 1 - z:
        return np.pi * u / 2
    if abs(1 - z) < u < 1 + z:
        return np.pi * (1 - (z - u) ** 2) / (8 * z)
    return 0.0


def panel_nodes(edges):
    edges = np.asarray(edges)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    nodes = mid[:, None] + half[:, None] * GL_X
    return nodes.ravel(), (half[:, None] * GL_W).ravel()


def graded_edges(a, b):
    """Panels shrinking geometrically towards both ends (x ln x endpoints)."""
    d = 0.5 * (b - a) * 0.3 ** np.arange(25, -1, -1)
    return np.concatenate(([a], a + d, (b - d)[::-1][1:], [b]))


def j_over_u(u, chi2):
    """J(u)/u; at u = 0 this is the static constant C. Needs u < 0.5."""
    z1, w1 = panel_nodes([0, 0.25, 0.5])
    z2, w2 = panel_nodes(graded_edges(0.5, 1 - u))
    z, w = np.concatenate((z1, z2)), np.concatenate((w1, w2))
    ramp = np.ones_like(z)
    if u > 0:
        z3, w3 = panel_nodes(graded_edges(1 - u, 1 + u))
        ramp3 = (1 - z3 + u) * (1 + z3 - u) / (4 * z3 * u)
        z, w = np.concatenate((z, z3)), np.concatenate((w, w3))
        ramp = np.concatenate((ramp, ramp3))
    denominator = ((z**2 + chi2 * f_real(z, u)) ** 2
                   + (chi2 * np.pi * u * ramp / 2) ** 2)
    return np.sum(w * z**3 * ramp / denominator)


def linearity_ratio(U, chi2):
    """Full stopping force divided by Q v."""
    u = U * (GL_X + 1) / 2
    values = np.array([j_over_u(x, chi2) for x in u])
    integral = np.sum(GL_W * U / 2 * u**2 * values)
    return 3 * integral / (U**3 * j_over_u(0.0, chi2))


def force_from_induced_field(Z, v, kF):
    """Force along v from the complex response, all directions of k."""
    chi2, U = 1 / (np.pi * kF), v / kF
    x, wx = np.polynomial.legendre.leggauss(200)
    total = 0j
    for a, b in ((0, 1 - U), (1 - U, 1 + U)):
        z = ((a + b) / 2 + (b - a) / 2 * x)[:, None]
        wz = ((b - a) / 2 * wx)[:, None]
        u = U * x[None, :] + 1e-10j
        s, t = z - u, z + u
        f = 0.5 + ((1 - s**2) * np.log((s + 1) / (s - 1))
                   + (1 - t**2) * np.log((t + 1) / (t - 1))) / (8 * z)
        inverse_eps = 1 / (1 + chi2 * f / z**2)
        total += np.sum(wz * wx * 4 * kF**2 * z * x * (inverse_eps - 1))
    return -1j * Z**2 / np.pi * total


# ---- model parameters -------------------------------------------------
rs, Z, v = 2.0, 1.0, 0.2
kF = fermi_wave_number(rs)
chi2 = 1 / (np.pi * kF)
U = v / kF
C = j_over_u(0.0, chi2)
Q = 4 * Z**2 * C / (3 * np.pi)

# ---- pair counting on a momentum grid against the formula for f2 --------
z_test = 0.4
k_test = 2 * kF * z_test
n_grid = 2000
p_par = (-1 + (2 * np.arange(n_grid) + 1) / n_grid) * kF
p_perp2 = (np.arange(n_grid) + 0.5) / n_grid * kF**2
p2 = p_par[:, None] ** 2 + p_perp2[None, :]
pair_energy = k_test * p_par[:, None] + k_test**2 / 2
allowed = (p2 < kF**2) & (p2 + 2 * pair_energy > kF**2)
cell = np.pi * (2 * kF / n_grid) * (kF**2 / n_grid)
count_rows = []
for u_max in (0.3, 1.0):
    omega = k_test * kF * u_max
    volume = cell * np.count_nonzero(allowed & (pair_energy < omega))
    counted = volume / (np.pi * k_test**2)
    area = quad(lambda x: f_imag(z_test, x), 0, u_max, points=[0.6]
                if u_max > 0.6 else None)[0]
    formula = chi2 / z_test**2 * k_test * kF * area
    assert abs(counted / formula - 1) < 5e-3   # finite momentum grid
    count_rows.append((u_max, counted, formula))

# ---- Kramers-Kronig transform of f2 against f1 -------------------------
u_test = 0.2
kk = quad(lambda x: x * f_imag(z_test, x) / (x + u_test), 0, 0.5,
          weight='cauchy', wvar=u_test)[0]
for lo, hi in ((0.5, 0.6), (0.6, 1.4)):
    kk += quad(lambda x: x * f_imag(z_test, x) / (x**2 - u_test**2), lo, hi)[0]
kk *= 2 / np.pi
assert abs(kk - f_real(z_test, u_test)) < 1e-7

# ---- no zero of the real dielectric function at small phase velocity ---
zz, uu = np.meshgrid(np.linspace(0.01, 3, 600), np.linspace(0, 0.5, 101))
f1_min = f_real(zz, uu).min()
assert f1_min > 0

# ---- full force: induced field against reduced loss integral -----------
ratio = linearity_ratio(U, chi2)
S_full = ratio * Q * v
force = force_from_induced_field(Z, v, kF)
assert abs(force.imag) < 1e-8
assert abs(-force.real / S_full - 1) < 3e-4    # kinks in the 2D quadrature

# ---- Fermi-surface scattering from the statically screened charge ------
def transport_integrand(theta):
    s = np.sin(theta / 2)
    q = 2 * kF * s
    potential = 4 * np.pi * Z / (q**2 + 4 * kF**2 * chi2 * f_real(s, 0.0))
    return (2 * np.pi * np.sin(theta) * (1 - np.cos(theta))
            * (potential / (2 * np.pi)) ** 2)


sigma_tr = quad(transport_integrand, 0, np.pi, epsabs=1e-11)[0]
density = 3 / (4 * np.pi * rs**3)
Q_scattering = density * kF * sigma_tr
assert abs(Q_scattering / Q - 1) < 1e-7

# ---- approach to linearity and its logarithmic correction --------------
assert abs(linearity_ratio(0.01, chi2) - 1) < 1e-3


def scaled_deviation(u):
    return (j_over_u(u, chi2) - C) / u**2


u_small = 1e-4
A_numeric = (scaled_deviation(u_small)
             - scaled_deviation(u_small / 2)) / np.log(2)
A_formula = -(2 / 3) * chi2 / (1 + chi2 / 2) ** 3
assert abs(A_numeric / A_formula - 1) < 0.03   # next order: u

# ---- closed estimate with f1(z,0) replaced by 1 - z^2/3 ----------------
def closed_constant(c2):
    a = 1 - c2 / 3
    return (np.log(1 + a / c2) - a / (c2 + a)) / (2 * a**2)


C_model = quad(lambda z: z**3 / (z**2 + chi2 * (1 - z**2 / 3)) ** 2, 0, 1)[0]
assert abs(closed_constant(chi2) - C_model) < 1e-9

# ---- derived quantities for the example --------------------------------
z_low, w_low = panel_nodes([0, 0.25, 0.5])
share_low = np.sum(w_low * z_low**3
                   / (z_low**2 + chi2 * f_real(z_low, 0.0)) ** 2) / C
hartree_eV = const.value('Hartree energy in eV')
bohr_A = const.value('Bohr radius') * 1e10
time_fs = const.value('atomic unit of time') * 1e15
proton_mass = const.value('proton-electron mass ratio')

print(f"density parameter rs = {rs:.1f} bohr")
print(f"ion charge Z1 = {Z:.0f} e")
print(f"ion speed v = {v:.2f} a.u.")
print(f"electron density n = {density:.5f} bohr^-3")
print(f"Fermi wave number kF = {kF:.4f} bohr^-1")
print(f"v/kF = {U:.4f} (dimensionless)")
print(f"chi^2 = {chi2:.4f} (dimensionless)")
print(f"static constant C = {C:.5f} (dimensionless)")
print(f"closed estimate of C = {closed_constant(chi2):.5f} (dimensionless)")
print(f"error of closed estimate = {100*(closed_constant(chi2)/C-1):.2f} %")
print(f"friction coefficient Q = {Q:.5f} a.u.")
print(f"transport cross section = {sigma_tr:.4f} bohr^2")
print(f"Q from Fermi-surface scattering = {Q_scattering:.5f} a.u.")
print(f"share of Q from k < kF = {100*share_low:.1f} %")
print(f"linear force Q v = {Q*v:.5f} hartree/bohr")
print(f"linear force Q v = {Q*v*hartree_eV/bohr_A:.3f} eV/angstrom")
print(f"full force, loss integral = {S_full:.5f} hartree/bohr")
print(f"full force, induced field = {-force.real:.5f} hartree/bohr")
print(f"proton energy at v = {0.5*proton_mass*v**2*hartree_eV:.0f} eV")
print(f"largest pair energy 2v(kF+v) = {2*v*(kF+v):.4f} hartree")
print(f"proton velocity decay time M/Q = {proton_mass/Q*time_fs:.1f} fs")
for u_max, counted, formula in count_rows:
    print(f"integrated eps2, z=0.4, u<{u_max:.1f}: counted {counted:.5f}, "
          f"formula {formula:.5f} hartree")
print(f"f1(z=0.4,u=0.2): Kramers-Kronig {kk:.6f}, "
      f"formula {f_real(z_test, u_test):.6f} (dimensionless)")
print(f"smallest f1 for u <= 0.5, z <= 3: {f1_min:.4f} (dimensionless)")
print(f"log coefficient A: numerical {A_numeric:.5f}, "
      f"formula {A_formula:.5f} (dimensionless)")
for speed_ratio in (0.01, 0.05, 0.1, 0.2, 0.3, 0.4):
    print(f"v/kF = {speed_ratio:.2f}: S/(Q v) = "
          f"{linearity_ratio(speed_ratio, chi2):.5f} (dimensionless)")
for rs_row in (1.5, 2.0, 3.0, 4.0):
    chi2_row = 1 / (np.pi * fermi_wave_number(rs_row))
    C_row = j_over_u(0.0, chi2_row)
    print(f"rs = {rs_row:.1f} bohr: C = {C_row:.4f} (dimensionless), "
          f"Q = {4*Z**2*C_row/(3*np.pi):.4f} a.u.")
print("all good")
```

Running it gives:

```
density parameter rs = 2.0 bohr
ion charge Z1 = 1 e
ion speed v = 0.20 a.u.
electron density n = 0.02984 bohr^-3
Fermi wave number kF = 0.9596 bohr^-1
v/kF = 0.2084 (dimensionless)
chi^2 = 0.3317 (dimensionless)
static constant C = 0.37306 (dimensionless)
closed estimate of C = 0.36337 (dimensionless)
error of closed estimate = -2.60 %
friction coefficient Q = 0.15833 a.u.
transport cross section = 5.5292 bohr^2
Q from Fermi-surface scattering = 0.15833 a.u.
share of Q from k < kF = 19.0 %
linear force Q v = 0.03167 hartree/bohr
linear force Q v = 1.628 eV/angstrom
full force, loss integral = 0.03208 hartree/bohr
full force, induced field = 0.03208 hartree/bohr
proton energy at v = 999 eV
largest pair energy 2v(kF+v) = 0.4638 hartree
proton velocity decay time M/Q = 280.5 fs
integrated eps2, z=0.4, u<0.3: counted 0.10794, formula 0.10795 hartree
integrated eps2, z=0.4, u<1.0: counted 0.92758, formula 0.92759 hartree
f1(z=0.4,u=0.2): Kramers-Kronig 0.898898, formula 0.898898 (dimensionless)
smallest f1 for u <= 0.5, z <= 3: 0.0379 (dimensionless)
log coefficient A: numerical -0.13954, formula -0.13955 (dimensionless)
v/kF = 0.01: S/(Q v) = 1.00009 (dimensionless)
v/kF = 0.05: S/(Q v) = 1.00146 (dimensionless)
v/kF = 0.10: S/(Q v) = 1.00440 (dimensionless)
v/kF = 0.20: S/(Q v) = 1.01220 (dimensionless)
v/kF = 0.30: S/(Q v) = 1.02103 (dimensionless)
v/kF = 0.40: S/(Q v) = 1.03007 (dimensionless)
rs = 1.5 bohr: C = 0.4596 (dimensionless), Q = 0.1950 a.u.
rs = 2.0 bohr: C = 0.3731 (dimensionless), Q = 0.1583 a.u.
rs = 3.0 bohr: C = 0.2675 (dimensionless), Q = 0.1135 a.u.
rs = 4.0 bohr: C = 0.2050 (dimensionless), Q = 0.0870 a.u.
all good
```
